# Estimating an atom's small-component charge from its kinetic energy

## A slow free electron

In Hartree atomic units the electron mass, the elementary charge and \(\hbar\) are 1, and the speed of light is \(c=137.036\). A Dirac orbital has two upper components, \(\phi_L\), and two lower ones, \(\phi_S\). With the rest energy \(c^2\) subtracted, a free electron of momentum \(\mathbf p\) and energy \(\varepsilon\) obeys

\[
c\,\boldsymbol\sigma\cdot\mathbf p\,\phi_S=\varepsilon\phi_L,\qquad
c\,\boldsymbol\sigma\cdot\mathbf p\,\phi_L-2c^2\phi_S=\varepsilon\phi_S .
\]

The second equation gives

\[
\phi_S=\frac{c\,\boldsymbol\sigma\cdot\mathbf p}{2c^2+\varepsilon}\,\phi_L
\approx\frac{\boldsymbol\sigma\cdot\mathbf p}{2c}\,\phi_L ,
\]

where the last form holds for a slow electron, \(\varepsilon\ll 2c^2\). The components of \(\mathbf p\) commute, so \((\boldsymbol\sigma\cdot\mathbf p)^2=p^2\). The fraction of the electron's norm in the lower components is therefore

\[
n_S\approx\frac{p^2}{4c^2}=\frac{1}{2c^2}\,\frac{p^2}{2}.
\]

It is the kinetic energy divided by \(2c^2=37557.7\) hartree.

## The estimate for an atom

For an atom, let \(N_S\) be the sum of the lower-component norms of all occupied orbitals. If the free-electron relation holds on average, then

\[
N_S\approx\frac{T}{2c^2},
\]

where \(T\) is the nonrelativistic kinetic energy of all electrons. The number \(N_S\) is counted in electrons. It is a part of the electron number \(N\), not an addition to it, and it does not count positrons. It refers to the standard representation of the Dirac equation; a transformation that mixes upper and lower components changes it.

A value of \(T\) can be found by hand. The nonrelativistic virial theorem, derived below, says that \(T\) equals minus the total energy. Slater's screening rules approximate that energy, so

\[
T\approx\sum_{\text{electrons}}\frac12\left(\frac{Z_{\rm eff}}{n^*}\right)^2,
\qquad Z_{\rm eff}=Z-s .
\]

The electrons are grouped in the order 1s; 2s2p; 3s3p; 3d; 4s4p; 4d; 4f; 5s5p; 5d; 6s. The screening \(s\) of an electron is built as follows.

- Each other electron in its group adds 0.35, or 0.30 in the 1s group. Later groups add nothing.
- For an s or p electron, each electron with principal quantum number \(n-1\) adds 0.85, and each deeper one adds 1.
- For a d or f electron, each electron in an earlier group adds 1.

For \(n=1,\dots,6\) the effective quantum number \(n^*\) is 1, 2, 3, 3.7, 4.0 and 4.2. These rules are empirical, and their result is compared with a Hartree-Fock calculation below.

**Neon.** A 1s electron has \(Z_{\rm eff}=10-0.30=9.70\). An electron with \(n=2\) has \(Z_{\rm eff}=10-7(0.35)-2(0.85)=5.85\). Hence

\[
T\approx 2\cdot\frac{9.70^2}{2}+8\cdot\frac12\left(\frac{5.85}{2}\right)^2
=94.1+34.2=128.3\ \text{hartree},
\]

\[
N_S\approx\frac{128.3}{37557.7}=0.0034 .
\]

**Mercury.** The groups, in the order given above, contribute

\[
\begin{aligned}
T\approx{}&6352.1+5753.2+2100.7+1924.1+797.7\\
&+609.5+443.5+124.9+24.5+1.1
=18131\ \text{hartree}.
\end{aligned}
\]

As an example of one term, a 4f electron is screened by 13 others in its group and 46 in earlier groups. Thus \(Z_{\rm eff}=80-13(0.35)-46=29.45\), and the 14 electrons give \(14\cdot\frac12(29.45/3.7)^2=443.5\) hartree. The estimate is

\[
N_S\approx\frac{18131}{37557.7}=0.48,
\]

about half an electron.

## Where the simple argument is weak

In a local potential \(V\), the lower Dirac equation becomes

\[
c\,\boldsymbol\sigma\cdot\mathbf p\,\phi_L=(2c^2+\varepsilon-V)\phi_S .
\]

The estimate replaced the bracket by \(2c^2\), which requires \(|\varepsilon-V|\ll2c^2\). For a bare nucleus, \(V=-Z/r\), and \(|V|\) reaches \(2c^2\) at

\[
r_c=\frac{Z}{2c^2}.
\]

The 1s radius is about \(1/Z\), so the ratio of the two lengths is \(Z^2/(2c^2)\). It is 0.0027 for neon but 0.17 for mercury. The same number is the value of \(|V|/(2c^2)\) at \(r=1/Z\). For \(Z=80\) only about 1% of the charge of a one-electron 1s state lies inside \(r_c\), but the replacement is also inaccurate farther out. At \(r=1/Z\) the negative \(\varepsilon\) cancels part of \(-V\), and the bracket exceeds \(2c^2\) by about 8%. The excess grows toward the nucleus, and about a third of the charge lies where it is more than 10%. A better argument is needed to show why the total still comes out well.

## A relation between \(N_S\) and the total energy

Consider a closed-shell atom in the Dirac-Hartree-Fock approximation, with a point nucleus and the instantaneous Coulomb repulsion between electrons. The occupied orbitals \(\psi_i\) are bound electron states, not negative-energy states. The energy is

\[
E=K+W+c^2\langle\beta-1\rangle .
\]

Here \(K=\sum_i\langle\psi_i|c\,\boldsymbol\alpha\cdot\mathbf p|\psi_i\rangle\), \(W\) contains the nuclear attraction and the direct and exchange repulsion, and \(\langle\beta-1\rangle\) is summed over the orbitals. The matrix \(\beta\) is \(+1\) on upper components and \(-1\) on lower ones. Thus \(\beta-1\) is 0 on the upper and \(-2\) on the lower components, and

\[
\langle\beta-1\rangle=-2N_S .
\]

Now compress all orbitals by a common factor \(\lambda\), treating both components alike:

\[
\psi_i^\lambda(\mathbf r)=\lambda^{3/2}\psi_i(\lambda\mathbf r).
\]

The substitution \(\mathbf r'=\lambda\mathbf r\) shows that overlaps, and with them \(N_S\), are unchanged. One derivative in \(K\) gives a factor \(\lambda\). In \(W\), both \(1/r\) and \(1/r_{12}\) also give a factor \(\lambda\). Therefore

\[
E(\lambda)=\lambda(K+W)-2c^2N_S .
\]

The self-consistent energy is stationary under this change. To see this, let \(F\) be the Fock operator, with \(F\psi_i=\varepsilon_i\psi_i\). A small change of the orbitals gives

\[
\delta E=\sum_i2\,{\rm Re}\,\langle\delta\psi_i|F|\psi_i\rangle
=\sum_i\varepsilon_i\,\delta\langle\psi_i|\psi_i\rangle=0,
\]

because the scaling preserves the norms. The energy need not be a minimum for this step. Setting \(dE/d\lambda=0\) at \(\lambda=1\) gives \(K+W=0\), and so

\[
\boxed{N_S=-\frac{E_{\rm DHF}}{2c^2}}
\]

Within this model the relation does not assume that \(Z/c\) is small. It does require a point nucleus: a nucleus of finite size brings in a fixed length, and its attraction no longer scales as \(\lambda\).

The nonrelativistic Hartree-Fock energy is \(T+W_{\rm nr}\), where \(W_{\rm nr}\) is its potential energy. The kinetic energy contains two derivatives, so the same scaling gives

\[
E_{\rm HF}(\lambda)=\lambda^2T+\lambda W_{\rm nr}.
\]

Stationarity at \(\lambda=1\) gives \(2T+W_{\rm nr}=0\), hence \(E_{\rm HF}=T-2T=-T\). This is the virial theorem used above. Dividing the two results gives

\[
\frac{N_S}{T/(2c^2)}=\frac{E_{\rm DHF}}{E_{\rm HF}} .
\]

The estimate thus replaces the relativistic total energy by the nonrelativistic one. The deviation of \(N_S\) from the estimate, divided by the estimate, is \((E_{\rm DHF}-E_{\rm HF})/E_{\rm HF}\), the change of the total energy due to relativity relative to the nonrelativistic energy, which can be small even where the local approximation near the nucleus is poor.

## One electron, solved in full

The 1s state of a one-electron ion shows the correction explicitly. Let \(P\) and \(Q\) be \(r\) times the upper and lower radial functions. For an s state with \(j=1/2\) they obey

\[
-\frac ZrP-c\left(Q'+\frac Qr\right)=\varepsilon P,\qquad
c\left(P'-\frac Pr\right)-\left(\frac Zr+2c^2\right)Q=\varepsilon Q .
\]

Try \(P=r^\gamma e^{-ar}\) and \(Q=bP\), for which \(P'=(\gamma/r-a)P\). The terms in \(1/r\) require

\[
b=-\frac{Z}{c(1+\gamma)},\qquad b=-\frac{c(1-\gamma)}{Z}.
\]

Equating these expressions gives \(\gamma=\sqrt{1-Z^2/c^2}\), and multiplying them gives \(b^2=(1-\gamma)/(1+\gamma)\). The constant terms require

\[
\varepsilon=cba,\qquad -ca-2c^2b=\varepsilon b .
\]

Inserting the first into the second gives \(a=-2cb/(1+b^2)\). Since \(1+b^2=2/(1+\gamma)\), this is \(a=-cb(1+\gamma)=Z\). Then

\[
\varepsilon=cbZ=-c^2(1-\gamma),\qquad
N_S=\frac{b^2}{1+b^2}=\frac{1-\gamma}{2},
\]

which agrees with \(N_S=-\varepsilon/(2c^2)\). For \(Z\ll c\), expanding the square root gives

\[
N_S=\frac{Z^2}{4c^2}+\frac{Z^4}{16c^4}+\cdots .
\]

The first term is the estimate, since \(T=Z^2/2\). At \(Z=80\) it gives 0.0852, while the full result is 0.0940, about 10% more than the estimate.

## Comparison for neon and mercury

The calculations below use Gaussian bases. Both Hartree-Fock methods use a point nucleus and omit electron correlation; the relativistic one also omits the Breit interaction and quantum electrodynamic corrections.

For neon, Hartree-Fock gives \(T=128.55\) hartree, so the estimate is

\[
\frac{128.55}{37557.7}=0.00342 .
\]

The lower components of the Dirac-Hartree-Fock orbitals contain 0.00343 electrons. The difference, computed before rounding, is 0.11% of the estimate.

For mercury, \(T=18409\) hartree. Slater's rules were 1.5% below this value. The estimate and the directly computed norm are

\[
\frac{18409}{37557.7}=0.490,\qquad N_S=0.523 .
\]

The direct value is 6.8% above the estimate. The energy relation accounts for the difference:

\[
\frac{E_{\rm DHF}}{E_{\rm HF}}
=\frac{-19653.6}{-18409.0}=1.068,\qquad
-\frac{E_{\rm DHF}}{2c^2}=\frac{19653.6}{37557.7}=0.523 .
\]

Half an electron is a fair description of mercury's total, but it is only 0.65% of its 80 electrons. Most of it lies in the core. The shells \(n=1\) to 6 contain 0.185, 0.161, 0.115, 0.055, 0.006 and 0.0001 electrons. The first two shells together hold 66% of \(N_S\). These values are for a point nucleus. With a Gaussian nuclear charge of root-mean-square radius 5.5 fm, \(E_{\rm DHF}\) rises to \(-19648.9\) hartree and \(N_S\) falls from 0.5233 to 0.5230, while \(-E_{\rm DHF}/(2c^2)\) becomes 0.5232. The relation is then no longer exact, but both numbers still round to 0.523.

## Which kinetic energy to use

The \(T\) in the estimate must come from the nonrelativistic calculation. If \(\langle p^2\rangle/(4c^2)\) is instead evaluated with mercury's relativistic upper components, it gives 0.63 electrons for a point nucleus, about 20% above the direct value. This quantity is sensitive to the region near the nucleus: with the finite nucleus described above it is 0.62 electrons, 19% above the direct value.

The one-electron 1s state shows how such an excess arises. Put \(x=(\varepsilon+Z/r)/(2c^2)\). The lower Dirac equation then gives

\[
\frac{\langle\phi_L|p^2|\phi_L\rangle}{4c^2}
=\int(1+x)^2|\phi_S|^2\,d^3r
\ge(1+2\bar x)N_S ,
\]

where \(\bar x\) is the average of \(x\) over the normalized lower density, and \(x^2\ge0\) was used. The radial density is proportional to \(r^{2\gamma}e^{-2Zr}\). Integrating the derivative of this function from zero to infinity gives zero, so \(2\gamma\,\overline{1/r}=2Z\), or \(\overline{1/r}=Z/\gamma\). With \(Z^2=c^2(1-\gamma^2)\),

\[
\bar x=\frac{-c^2(1-\gamma)+Z^2/\gamma}{2c^2}
=\frac{1-\gamma}{2}\left(-1+\frac{1+\gamma}{\gamma}\right)
=\frac{1-\gamma}{2\gamma}>0 .
\]

Thus the relativistic upper component overestimates \(N_S\) in this state. The strong attraction near the nucleus enlarges the factor multiplying \(\phi_S\), and replacing that factor by \(2c^2\) misses this suppression of the lower component. That the same mechanism causes most of the excess in the full mercury atom is a plausible inference from its large core contribution, not a separate result of the calculation.

The numerical check checks the energy relation by computing the lower-component norm and the total energy separately for both atoms.

## Values computed for the example and the checks

```
c = 137.035999 a.u.; 2c^2 = 37557.730 hartree
Gaussian exponent ratio = 2.2
Ne: Z = 10
  1sp: N=2, Zeff=9.70, n*=1.0, T=94.09 hartree
  2sp: N=8, Zeff=5.85, n*=2.0, T=34.22 hartree
  Slater T = 128.3 hartree
  Slater T/(2c^2) = 0.00342 electrons
  HF energy = -128.55 hartree
  HF kinetic energy T = 128.55 hartree
  HF T/(2c^2) = 0.00342 electrons
  DHF energy = -128.69 hartree
  DHF lower charge N_S = 0.00343 electrons
  -E_DHF/(2c^2) = 0.00343 electrons
  N_S/estimate - 1 = 0.11 percent
  N_S/N = 0.034 percent
  radius Z/(2c^2) = 0.000266 bohr
  1s radius 1/Z = 0.1000 bohr
  radius ratio = 0.00266
Hg: Z = 80
  1sp: N=2, Zeff=79.70, n*=1.0, T=6352.09 hartree
  2sp: N=8, Zeff=75.85, n*=2.0, T=5753.22 hartree
  3sp: N=8, Zeff=68.75, n*=3.0, T=2100.69 hartree
  3d: N=10, Zeff=58.85, n*=3.0, T=1924.07 hartree
  4sp: N=8, Zeff=52.25, n*=3.7, T=797.68 hartree
  4d: N=10, Zeff=40.85, n*=3.7, T=609.47 hartree
  4f: N=14, Zeff=29.45, n*=3.7, T=443.47 hartree
  5sp: N=8, Zeff=22.35, n*=4.0, T=124.88 hartree
  5d: N=10, Zeff=8.85, n*=4.0, T=24.48 hartree
  6sp: N=2, Zeff=4.35, n*=4.2, T=1.07 hartree
  Slater T = 18131.1 hartree
  Slater T/(2c^2) = 0.48275 electrons
  HF energy = -18408.95 hartree
  HF kinetic energy T = 18408.92 hartree
  HF T/(2c^2) = 0.49015 electrons
  DHF energy = -19653.61 hartree
  DHF lower charge N_S = 0.52329 electrons
  -E_DHF/(2c^2) = 0.52329 electrons
  N_S/estimate - 1 = 6.76 percent
  N_S/N = 0.654 percent
  radius Z/(2c^2) = 0.002130 bohr
  1s radius 1/Z = 0.0125 bohr
  radius ratio = 0.17040
Hg upper-component <p^2>/(4c^2) = 0.63 electrons
Hg shell n=1: lower charge = 0.18537 electrons
Hg shell n=2: lower charge = 0.16082 electrons
Hg shell n=3: lower charge = 0.11519 electrons
Hg shell n=4: lower charge = 0.05549 electrons
Hg shell n=5: lower charge = 0.00629 electrons
Hg shell n=6: lower charge = 0.00012 electrons
One-electron Z=80: N_S = 0.09405 electrons
One-electron Z=80: Z^2/(4c^2) = 0.08520 electrons
Small-basis Ne radial DHF = -128.49504 hartree
Small-basis Ne PySCF DHF = -128.49505 hartree
Small-basis Ne radial N_S = 0.003413 electrons
Small-basis Ne PySCF N_S = 0.003413 electrons
```
